# Tetrahedral reduction of the bound-state condition for four equally perturbed orbitals: a program that tests the result

```python
"""Bound states of four equally perturbed orbitals with tetrahedral symmetry.

Result under test: for H = H0 + U * sum_i |i><i| (i = 1..4), a level E in a
gap of H0 obeys
    A1 (one state)    : 1 = U * (G00 + 3*G01)
    T2 (three states) : 1 = U * (G00 - G01)
G00, G01: diagonal and off-diagonal elements of (E - H0)^-1, in 1/eV.
U: energy shift of each orbital (eV).  W: added coupling of each pair (eV).
Host: sp3 nearest-neighbour crystal of diamond structure, round parameters.
Direct diagonalization of a periodic crystal is compared with the scalar laws.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

E_S, E_P = -7.0, 0.0                       # orbital energies, eV
V_SS, V_SP, V_PPS, V_PPP = -4.0, 5.0, 7.0, -2.5   # two-centre terms, eV
LATTICE_NM = 0.36                         # rough cubic lattice constant
EPS_R = 5.7                               # rough relative permittivity
DIRS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
HYB_A = 0.5 * np.column_stack([np.ones(4), DIRS])
HYB_B = 0.5 * np.column_stack([np.ones(4), -DIRS])
ONSITE = HYB_A @ np.diag([E_S, E_P, E_P, E_P]) @ HYB_A.T


def bond_block(direction):
    """Hopping matrix from orbitals (s,x,y,z) on atom A to those on atom B."""
    cosines = direction / np.sqrt(3.0)
    block = np.empty((4, 4))
    block[0, 0] = V_SS
    block[0, 1:] = V_SP * cosines
    block[1:, 0] = -V_SP * cosines
    block[1:, 1:] = ((V_PPS - V_PPP) * np.outer(cosines, cosines)
                     + V_PPP * np.eye(3))
    return block


HOPS = [HYB_A @ bond_block(d) @ HYB_B.T for d in DIRS]


def atom_start(cell, atom, n):
    i, j, k = (int(c) % n for c in cell)
    return 8 * ((i * n + j) * n + k) + 4 * atom


def neighbour_cell(cell, bond):
    shifted = list(cell)
    if bond > 0:
        shifted[bond - 1] -= 1
    return shifted


def crystal(n):
    """Real-space Hamiltonian of n*n*n primitive cells, periodic."""
    h = np.zeros((8 * n**3, 8 * n**3))
    for cell in itertools.product(range(n), repeat=3):
        a = atom_start(cell, 0, n)
        h[a:a + 4, a:a + 4] = ONSITE
        h[a + 4:a + 8, a + 4:a + 8] = ONSITE
        for bond in range(4):
            b = atom_start(neighbour_cell(cell, bond), 1, n)
            h[a:a + 4, b:b + 4] += HOPS[bond]
            h[b:b + 4, a:a + 4] += HOPS[bond].T
    return h


class Spectrum:
    """Host energies with the weight of each state in A1 and T2.

    amplitudes: components of the host states on the four orbitals, with the
    orbital index on the second-to-last axis.  Projecting every state first
    keeps all weights non-negative, so nothing has to cancel between
    degenerate states close to a gap edge.
    """
    def __init__(self, energies, amplitudes, norm, ev, ec):
        total = np.sum(np.abs(amplitudes)**2, axis=-2) / norm
        a1 = np.abs(np.sum(amplitudes, axis=-2))**2 / (4 * norm)
        self.e, self.ev, self.ec = energies.ravel(), ev, ec
        self.weight = {"A1": a1.ravel(), "T2": (total - a1).ravel() / 3}

    def g(self, energy, sym):
        return np.sum(self.weight[sym] / (energy - self.e))

    def slope(self, energy, sym):
        return -np.sum(self.weight[sym] / (energy - self.e)**2)

    def edge_g(self, energy, sym):
        keep = np.abs(energy - self.e) > 1e-6
        return np.sum(self.weight[sym][keep] / (energy - self.e[keep]))

    def root(self, sym, inverse_u):
        def f(x):
            return self.g(x, sym) - inverse_u
        lo, hi = self.ev + 1e-7, self.ec - 1e-7
        if f(lo) * f(hi) > 0:
            return None
        return brentq(f, lo, hi, xtol=1e-12)

    def levels(self, inverse_a, inverse_t):
        a = self.root("A1", inverse_a)
        t = self.root("T2", inverse_t)
        found = ([] if a is None else [a]) + ([] if t is None else [t] * 3)
        return np.array(sorted(found))


def bloch_spectrum(n):
    """Spectral weights of one site's hybrids from a sum over wavevectors."""
    m = np.array(list(itertools.product(range(n), repeat=3)))
    hab = np.repeat(HOPS[0][None].astype(complex), n**3, axis=0)
    for j in range(3):
        phase = np.exp(-2j * np.pi * m[:, j] / n)
        hab += phase[:, None, None] * HOPS[j + 1]
    h = np.zeros((n**3, 8, 8), complex)
    h[:, :4, :4] = ONSITE
    h[:, 4:, 4:] = ONSITE
    h[:, :4, 4:] = hab
    h[:, 4:, :4] = hab.conj().transpose(0, 2, 1)
    e, u = np.linalg.eigh(h)
    return Spectrum(e, u[:, :4, :], n**3, e[:, 3].max(), e[:, 4].min())


# Group character: permutation of the four bonds = A1 + vector (T2).
n_ops = 0
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        op = np.diag(signs) @ np.eye(3)[list(perm)]
        match = np.all(np.isclose((DIRS @ op.T)[:, None], DIRS[None]), axis=2)
        if match.any(axis=1).all():
            n_ops += 1
            assert abs(np.trace(match.astype(float)) - 1 - np.trace(op)) < 1e-12
assert n_ops == 24

# Finite periodic crystal used for direct diagonalization.
N = 4
h0 = crystal(N)
e0, v0 = np.linalg.eigh(h0)
EV, EC = e0[4 * N**3 - 1], e0[4 * N**3]
site = np.arange(4)
inward = np.array([atom_start(neighbour_cell((0, 0, 0), b), 1, N) + b
                   for b in range(4)])


def with_block(orbitals, block):
    h = h0.copy()
    h[np.ix_(orbitals, orbitals)] += block
    return h


def gap_levels(h):
    e = np.linalg.eigvalsh(h)
    return e[(e > EV + 1e-6) & (e < EC - 1e-6)]


def check_levels(found, expected, label):
    good = len(found) == len(expected) and np.allclose(found, expected,
                                                       atol=1e-7, rtol=0)
    assert good, f"{label}: direct {found}, scalar laws {expected}"


# Structure of G and factorization of the determinant, both orbital sets.
small = bloch_spectrum(N)
inner = Spectrum(e0, v0[inward], 1, EV, EC)
test_e, test_u = EV + 0.4 * (EC - EV), -17.0
for orbitals, spectrum in ((site, small), (inward, inner)):
    rhs = np.eye(len(h0))[:, orbitals]
    g4 = np.linalg.solve(test_e * np.eye(len(h0)) - h0, rhs)[orbitals]
    off = g4[~np.eye(4, dtype=bool)]
    assert np.ptp(np.diag(g4)) < 1e-10 and np.ptp(off) < 1e-10
    g00, g01 = g4[0, 0], g4[0, 1]
    det = np.linalg.det(np.eye(4) - test_u * g4)
    factors = (1 - test_u * (g00 + 3*g01)) * (1 - test_u * (g00 - g01))**3
    assert abs(det - factors) < 1e-10
    assert abs(spectrum.g(test_e, "A1") - g00 - 3 * g01) < 1e-10
    assert abs(spectrum.g(test_e, "T2") - g00 + g01) < 1e-10

# The p-like states at both gap edges carry no A1 weight.
for edge_energy in (small.ev, small.ec):
    at_edge = np.abs(small.e - edge_energy) < 1e-6
    assert np.sum(small.weight["A1"][at_edge]) < 1e-20

# Scalar laws against direct levels, including their number.
U_LIST = [-80.0, -40.0, -20.0, -10.0, 10.0, 100.0, 1000.0]
for u in U_LIST:
    check_levels(gap_levels(with_block(site, u * np.eye(4))),
                 small.levels(1 / u, 1 / u), f"site, U={u}")
for u in (-40.0, 40.0):
    check_levels(gap_levels(with_block(inward, u * np.eye(4))),
                 inner.levels(1 / u, 1 / u), f"neighbours, U={u}")

# Added equal coupling W between all pairs.
U0, W0 = -40.0, 3.0
block_w = U0 * np.eye(4) + W0 * (np.ones((4, 4)) - np.eye(4))
check_levels(gap_levels(with_block(site, block_w)),
             small.levels(1 / (U0 + 3 * W0), 1 / (U0 - W0)), "coupling W")

# Orbital weight and dE/dU of the T2 level.
et = small.root("T2", 1 / U0)
weight_formula = -1 / (U0**2 * small.slope(et, "T2"))
e1, v1 = np.linalg.eigh(with_block(site, U0 * np.eye(4)))
trio = np.argsort(np.abs(e1 - et))[:3]
weights = np.sum(v1[site][:, trio]**2, axis=0)
assert np.allclose(weights, weight_formula, atol=1e-8)
step = 0.01
pair = []
for u in (U0 - step, U0 + step):
    e = np.linalg.eigvalsh(with_block(site, u * np.eye(4)))
    pair.append(np.mean(e[np.argsort(np.abs(e - et))[:3]]))
assert abs((pair[1] - pair[0]) / (2 * step) - weight_formula) < 1e-6

# One orbital perturbed differently: two partners stay, the third moves.
e = np.linalg.eigvalsh(with_block(site, np.diag([U0 + 5, U0, U0, U0])))
assert np.sum(np.abs(e - et) < 1e-7) == 2

# Vacancy: deleting the orbitals must give the zeros of the scalar functions.
keep = np.arange(4, len(h0))
hv = h0[np.ix_(keep, keep)]
check_levels(gap_levels(hv), small.levels(0.0, 0.0), "vacancy")
ev_small = small.root("T2", 0.0)

# Dense wavevector sums for the isolated defect.
mid, dense = bloch_spectrum(12), bloch_spectrum(24)
edge = 4 * (V_PPS + 2 * V_PPP) / 3
assert abs(dense.ev - E_P + edge) < 1e-9
assert abs(dense.ec - E_P - edge) < 1e-9
evac, evac_mid = dense.root("T2", 0.0), mid.root("T2", 0.0)
assert abs(evac - evac_mid) < 0.02
limit = {}
for sym in ("A1", "T2"):
    # Leaving out the edge pole gives T2 an error proportional to 1/n.  A1 has
    # no such pole and converges faster, so for it this step overshoots a
    # little: the converged valence-edge value is 0.01104 1/eV (U = 90.6 eV).
    limit[sym] = [2 * dense.edge_g(x, sym) - mid.edge_g(x, sym)
                  for x in (dense.ev, dense.ec)]
    grid = np.linspace(dense.ev + 0.01, dense.ec - 0.01, 40)
    assert np.all(np.diff([dense.g(x, sym) for x in grid]) < 0)
big_u = 1e4
shift_big = dense.root("T2", 1 / big_u) - evac
assert abs(shift_big * big_u * dense.slope(evac, "T2") - 1) < 0.03

# Trial sizes of some neglected effects, in the periodic cell with the site
# deleted.  The relaxation rescales the hopping for bond length only; letting
# it follow the new bond directions too raises T2 by about 0.5 eV.  T_DIRECT
# is an assumed value; crude overlap estimates run from about -1 to -3 eV.
# The repulsion is for electrons on different hybrids; for two on the same
# hybrid it is about 20 eV bare, or 3.6 eV after division by EPS_R.
dangling = inward - 4


def nearest_trio(h):
    e = np.linalg.eigvalsh(h)
    return np.sort(e[np.argsort(np.abs(e - ev_small))[:3]])


relax = 0.10
factor = (1 - relax / 3)**-2
h_relax = hv.copy()
for b, orbital in enumerate(dangling):
    start = orbital - b
    part = slice(start, start + 4)
    own = h_relax[part, part].copy()
    h_relax[part, :] *= factor
    h_relax[:, part] *= factor
    h_relax[part, part] = own
relaxed = nearest_trio(h_relax) - ev_small
T_DIRECT = -0.5
h_direct = hv.copy()
h_direct[np.ix_(dangling, dangling)] += T_DIRECT * (np.ones((4, 4)) - np.eye(4))
direct = nearest_trio(h_direct) - ev_small
h_pair = hv.copy()
for i, j in ((0, 1), (2, 3)):
    h_pair[dangling[i], dangling[j]] += T_DIRECT
    h_pair[dangling[j], dangling[i]] += T_DIRECT
paired = nearest_trio(h_pair) - ev_small
e2, v2 = np.linalg.eigh(hv)
trio = np.argsort(np.abs(e2 - ev_small))[:3]
dangling_weight = np.mean(np.sum(v2[dangling][:, trio]**2, axis=0))
distance = LATTICE_NM / np.sqrt(2)
coulomb = const.e / (4*np.pi*const.epsilon_0 * EPS_R * distance * 1e-9)
thermal = const.k * 300 / const.e

print(f"Input Es, Ep: {E_S:.1f}, {E_P:.1f} eV")
print(f"Input Vss, Vsp: {V_SS:.1f}, {V_SP:.1f} eV")
print(f"Input Vpp sigma, pi: {V_PPS:.1f}, {V_PPP:.1f} eV")
print(f"Valence top, conduction bottom: {dense.ev:.4f}, {dense.ec:.4f} eV")
print(f"Gap: {dense.ec - dense.ev:.4f} eV")
print("Levels below are measured from the valence top")
for sym in ("A1", "T2"):
    gv, gc = limit[sym]
    print(f"{sym} g at valence, conduction edge: {gv:.5f}, {gc:.5f} 1/eV")
    print(f"{sym} 1/g at these edges: {1/gv:.1f}, {1/gc:.1f} eV")
for u in U_LIST:
    words = []
    for sym in ("A1", "T2"):
        gv, gc = limit[sym]
        level = dense.root(sym, 1 / u) if gc < 1 / u < gv else None
        words.append(f"{sym} " + ("none" if level is None
                                  else f"{level - dense.ev:.3f} eV"))
    print(f"U = {u:.0f} eV: " + ", ".join(words))
G_A, G_T = dense.g(evac, "A1"), dense.g(evac, "T2")
print(f"Vacancy T2 level: {evac - dense.ev:.4f} eV")
print(f"Vacancy T2 below conduction edge: {dense.ec - evac:.4f} eV")
print(f"There G00, G01: {(G_A+3*G_T)/4:.6f}, {(G_A-G_T)/4:.6f} 1/eV")
print(f"There d(G00-G01)/dE: {dense.slope(evac, 'T2'):.6f} 1/eV^2")
print(f"First-order shift at U=1000 eV: "
      f"{1/(1000*dense.slope(evac, 'T2')):.4f} eV")
a_vac = dense.root("A1", 0.0)
print("Vacancy A1 level in gap: " + ("none" if a_vac is None
      else f"{a_vac - dense.ev:.4f} eV"))
print(f"Vacancy T2, {N**3}-cell crystal: {ev_small - EV:.4f} eV")
print(f"Vacancy T2, {12**3}-cell crystal: {evac_mid - mid.ev:.4f} eV")
print(f"Finite-cell error, {N**3} cells: {ev_small - evac:.4f} eV")
print(f"T2 weight on dangling hybrids, {N**3} cells: {dangling_weight:.4f}")
print(f"T2 weight on site at U={U0:.0f} eV, {N**3} cells: {weight_formula:.5f}")
print(f"Outward relaxation {100*relax:.0f}%, bond lengths only, hopping x {factor:.4f}")
print("  T2 shifts: " + ", ".join(f"{x:.3f}" for x in relaxed) + " eV")
print(f"Direct dangling coupling {T_DIRECT:.1f} eV")
print("  T2 shifts: " + ", ".join(f"{x:.3f}" for x in direct) + " eV")
print(f"Pair distortion, coupling {T_DIRECT:.1f} eV in two pairs")
print("  T2 shifts: " + ", ".join(f"{x:.3f}" for x in paired) + " eV")
print(f"Lattice constant, neighbour spacing: {LATTICE_NM:.2f}, "
      f"{distance:.4f} nm")
print(f"Screened repulsion between different hybrids, eps_r={EPS_R:.1f}: {coulomb:.3f} eV")
print(f"Thermal energy at 300 K: {thermal:.4f} eV")
print("checks complete")
```

It prints:

```
Input Es, Ep: -7.0, 0.0 eV
Input Vss, Vsp: -4.0, 5.0 eV
Input Vpp sigma, pi: 7.0, -2.5 eV
Valence top, conduction bottom: -2.6667, 2.6667 eV
Gap: 5.3333 eV
Levels below are measured from the valence top
A1 g at valence, conduction edge: 0.01107, -0.04210 1/eV
A1 1/g at these edges: 90.4, -23.8 eV
T2 g at valence, conduction edge: 0.03197, -0.07142 1/eV
T2 1/g at these edges: 31.3, -14.0 eV
U = -80 eV: A1 2.899 eV, T2 2.517 eV
U = -40 eV: A1 4.119 eV, T2 3.413 eV
U = -20 eV: A1 none, T2 4.795 eV
U = -10 eV: A1 none, T2 none
U = 10 eV: A1 none, T2 none
U = 100 eV: A1 0.126 eV, T2 0.910 eV
U = 1000 eV: A1 1.275 eV, T2 1.519 eV
Vacancy T2 level: 1.5908 eV
Vacancy T2 below conduction edge: 3.7425 eV
There G00, G01: -0.000369, -0.000369 1/eV
There d(G00-G01)/dE: -0.013864 1/eV^2
First-order shift at U=1000 eV: -0.0721 eV
Vacancy A1 level in gap: 1.4033 eV
Vacancy T2, 64-cell crystal: 1.6874 eV
Vacancy T2, 1728-cell crystal: 1.5909 eV
Finite-cell error, 64 cells: 0.0966 eV
T2 weight on dangling hybrids, 64 cells: 0.7051
T2 weight on site at U=-40 eV, 64 cells: 0.03957
Outward relaxation 10%, bond lengths only, hopping x 1.0702
  T2 shifts: 0.016, 0.016, 0.016 eV
Direct dangling coupling -0.5 eV
  T2 shifts: 0.360, 0.360, 0.360 eV
Pair distortion, coupling -0.5 eV in two pairs
  T2 shifts: -0.343, 0.360, 0.360 eV
Lattice constant, neighbour spacing: 0.36, 0.2546 nm
Screened repulsion between different hybrids, eps_r=5.7: 0.992 eV
Thermal energy at 300 K: 0.0259 eV
checks complete
```
